\section*{Unitarity bound on three-terminal thermoelectric efficiency in a magnetic field}

\section*{Setting}

A hot reservoir 1, a cold reservoir 2 and a probe 3 are connected to a conductor in a magnetic field $B$. The electrons do not interact and scatter elastically inside the conductor. The temperature and chemical potential of the probe adjust themselves so that it draws neither particles nor heat on average. It therefore supplies no energy, but it lets electrons lose phase memory and exchange energy. All results are for linear response about a common temperature $T$ and chemical potential $\mu$, with reservoir 2 as the reference.

Let $J$ and $J_q$ be the particle and heat currents leaving reservoir 1. Their driving forces and the linear law are
\begin{equation}
F_1=\frac{\Delta\mu}{T},\qquad F_2=\frac{\Delta T}{T^2},\qquad
\begin{pmatrix}J\\ J_q\end{pmatrix}=
\begin{pmatrix}L_{11}&L_{12}\\ L_{21}&L_{22}\end{pmatrix}
\begin{pmatrix}F_1\\ F_2\end{pmatrix},
\end{equation}
where $\Delta\mu=\mu_1-\mu_2$ and $\Delta T=T_1-T_2>0$. The electron charge is $-e$, Boltzmann's constant is $k$, and $h$ is Planck's constant.

\section*{(a) The response matrix and field reversal}

\textbf{Question.} Obtain $L$ from the scattering probabilities. How is the ratio $x=L_{12}/L_{21}$ related to the Seebeck coefficients at $B$ and $-B$?

\textbf{Solution.} Let $T_{ij}(E)$ be the transmission from terminal $j$ to terminal $i$, summed over channels, and let $N_i$ be the number of channels in lead $i$, spin included. The particle current out of reservoir $i$ is
\begin{equation}
J_i=\frac1h\int dE\sum_jA_{ij}f_j,\qquad A_{ij}=N_i\delta_{ij}-T_{ij}.
\end{equation}
Unitarity of the scattering matrix gives $\sum_jT_{ij}=\sum_jT_{ji}=N_i$, so every row and every column of $A$ sums to zero. To first order,
\begin{equation}
f_j=f+(-f')\left[\delta\mu_j+(E-\mu)\frac{\delta T_j}{T}\right]
=f+T(-f')\,v^{\mathsf T}G_j,
\end{equation}
with $v=(1,E-\mu)^{\mathsf T}$ and $G_j=(\delta\mu_j/T,\ \delta T_j/T^2)^{\mathsf T}$. The common $f$ drops out because the rows of $A$ sum to zero. The heat current carries an extra factor $E-\mu_i$, which may be replaced by $E-\mu$ since the rest is already of first order. The particle and heat currents of terminal $i$ are thus $\sum_jK_{ij}G_j$, with the $2\times2$ blocks
\begin{equation}
K_{ij}=\int dE\,w(E)A_{ij}(E)\,vv^{\mathsf T},\qquad w=\frac{T(-f')}{h}>0 .
\end{equation}
Here $G_2=0$ and $G_1=F$. The probe condition $K_{31}F+K_{33}G_3=0$ fixes $G_3$, provided $K_{33}$ is invertible, which holds when the probe is open at more than one energy. Then
\begin{equation}
L=K_{11}-K_{13}K_{33}^{-1}K_{31}.
\label{schur}
\end{equation}

Now reverse the field. If outgoing amplitudes are $b=S(B)a$, time reversal makes $b^*$ incoming and $a^*$ outgoing at $-B$, so $a^*=S(-B)b^*$. Hence $S(-B)=[S(B)^{-1}]^*=S(B)^{\mathsf T}$ and $T_{ij}(-B)=T_{ji}(B)$. (Time reversal also flips spins, which the channel sum absorbs.) The blocks $K_{13}$ and $K_{31}$ change places. Each block is a symmetric matrix, so
\begin{equation}
L(-B)=K_{11}-K_{31}K_{33}^{-1}K_{13}=L(B)^{\mathsf T}.
\end{equation}

At open circuit $J=0$ gives $\Delta\mu=-(L_{12}/L_{11})\Delta T/T$. The voltage is $\Delta V=-\Delta\mu/e$, and the Seebeck coefficient (written with its argument, to distinguish it from the scattering matrix) is
\begin{equation}
S(B)=-\frac{\Delta V}{\Delta T}=-\frac{L_{12}(B)}{eT\,L_{11}(B)} .
\end{equation}
Since $L_{11}(-B)=L_{11}(B)$ and $L_{12}(-B)=L_{21}(B)$,
\begin{equation}
\frac{S(B)}{S(-B)}=\frac{L_{12}}{L_{21}}=x .
\end{equation}

\section*{(b) Efficiency, and what the second law permits}

\textbf{Question.} Find the maximum efficiency and the efficiency at maximum power. Does the second law alone exclude Carnot efficiency at finite power?

\textbf{Solution.} The output power is $P=-\Delta\mu\,J=-TF_1J$, the efficiency is $\eta=P/J_q$, and to leading order $\eta_C=\Delta T/T=TF_2$. Take $L_{12}$ and $L_{21}$ nonzero and write the load as $F_1=-s(L_{12}/L_{11})F_2$. Short circuit is $s=0$ and open circuit is $s=1$. Then $J=(1-s)L_{12}F_2$, and
\begin{equation}
P=T\frac{L_{12}^2}{L_{11}}F_2^2\,s(1-s),\qquad
J_q=F_2\left(L_{22}-s\frac{L_{12}L_{21}}{L_{11}}\right).
\end{equation}
Define $y=L_{12}L_{21}/\det L$. Then $L_{11}L_{22}=\det L+L_{12}L_{21}=L_{12}L_{21}(1+y)/y$, and division gives
\begin{equation}
\frac{\eta}{\eta_C}=xy\,\frac{s(1-s)}{1+y-ys}.
\label{eta}
\end{equation}
Setting the derivative to zero gives $ys^2-2(1+y)s+1+y=0$. With $r=\sqrt{1+y}$ the root between 0 and 1 is $s=r/(r+1)$. There $1-s=1/(r+1)$ and $1+y-ys=r^2-(r-1)r=r$, so the fraction in (\ref{eta}) is $1/(r+1)^2$. Since $y=(r-1)(r+1)$,
\begin{equation}
\eta_{\max}=\eta_C\,x\,\frac{\sqrt{1+y}-1}{\sqrt{1+y}+1}.
\label{etamax}
\end{equation}
The power peaks at $s=1/2$, where
\begin{equation}
\eta^*=\eta_C\frac{xy}{4+2y}.
\label{etastar}
\end{equation}
The asymmetry enters as an explicit factor $x$. Reversing the field replaces $x$ by $1/x$ and leaves $y$ unchanged, so both efficiencies are divided by $x^2$.

The entropy production rate is
\begin{equation}
\sigma=F_1J+F_2J_q=\frac{J_q}{T}(\eta_C-\eta).
\label{sigma}
\end{equation}
Only the symmetric part of $L$ contributes to it. The condition $\sigma\ge0$ for all forces requires $4L_{11}L_{22}\ge(L_{12}+L_{21})^2$, or, after subtracting $4L_{12}L_{21}$,
\begin{equation}
\det L\ge\tfrac14(L_{12}-L_{21})^2 .
\end{equation}
Hence $y$ lies between 0 and $4x/(x-1)^2$. At that limit $\sqrt{1+y}=|x+1|/|x-1|$, and for $x>1$ equation (\ref{etamax}) gives $\eta_{\max}=\eta_C\,x\cdot(1/x)=\eta_C$.

The power need not vanish there. In units where $T=F_2=1$, take $L_{11}=L_{22}=1$, $L_{12}=1.5$, $L_{21}=0.5$, so that $x=3$. The load $F_1=-1$ gives $J=0.5$, $J_q=0.5$ and $P=0.5$, so $\eta=\eta_C=1$. The second law alone does not exclude this case.

\section*{(c) The constraint from unitarity}

\textbf{Question.} What stronger inequality does current conservation in the scattering process impose on $L$?

\textbf{Solution.} With two terminals, zero row and column sums force $T_{12}=T_{21}$, so $L$ is symmetric and $x=1$. With three terminals they give
\begin{equation}
T_{21}-T_{12}=T_{32}-T_{23}=T_{13}-T_{31}=c .
\end{equation}
One number $c(E)$, a net circulation $1\to2\to3\to1$, measures the whole asymmetry. Let $e_i$ be the unit vectors and $\Pi$ the cyclic permutation $e_1\to e_2\to e_3\to e_1$. For $c\ge0$,
\begin{equation}
A=c(1-\Pi)+T_{12}D_{12}+T_{23}D_{23}+T_{31}D_{31},\quad
D_{ij}=(e_i-e_j)(e_i-e_j)^{\mathsf T}.
\end{equation}
For example, the first diagonal entry is $c+T_{12}+T_{31}=T_{12}+T_{13}=N_1-T_{11}$, as it should be. For $c<0$ use $|c|$, $\Pi^{\mathsf T}$ and the opposite transmissions. All coefficients are nonnegative, also for unequal channel numbers.

For a real square matrix $M$ define the Hermitian matrix
\begin{equation}
H(M)=\frac{M+M^{\mathsf T}}2+i\sqrt3\,\frac{M-M^{\mathsf T}}2 .
\end{equation}
The pair terms $D_{ij}$ are symmetric and positive semidefinite, so $H(D_{ij})=D_{ij}\ge0$. On a Fourier vector with $\Pi\to e^{i\theta}$, the symmetric part of $1-\Pi$ is $1-\cos\theta$ and the antisymmetric part is $-i\sin\theta$. Therefore
\begin{equation}
H(1-\Pi)\to1-\cos\theta+\sqrt3\sin\theta=0,\ 3,\ 0
\quad\text{for}\quad\theta=0,\ \tfrac{2\pi}3,\ -\tfrac{2\pi}3 .
\end{equation}
With $\Pi^{\mathsf T}$ the last two values change places. Thus $H(A)\ge0$ at every energy. A constant larger than $\sqrt3$ would make the last eigenvalue negative. For a circulator with four terminals, $\theta=-\pi/2$ gives $1-\sqrt3<0$, so $H(A)\ge0$, and with it this proof, is tied to three terminals.

The energy integral preserves it. For complex $z=(z_1,z_2,z_3)$ with two-component entries, set $a_i(E)=v^{\mathsf T}z_i$. Then
\begin{equation}
z^\dagger H(K)z=\int dE\,w\,a^\dagger H(A)a\ge0 .
\end{equation}
To pass to $L$, choose $z=(u,\,0,\,-K_{33}^{-1}K_{31}u)$. The probe entry of $Kz$ is zero and the entry of terminal 1 is $Lu$, so $z^\dagger Kz=u^\dagger Lu$. Since $K$ and $L$ are real, complex conjugation gives $z^\dagger K^{\mathsf T}z=u^\dagger L^{\mathsf T}u$. Combining the two yields $u^\dagger H(L)u=z^\dagger H(K)z\ge0$.

The determinant of the $2\times2$ matrix $H(L)$ is therefore nonnegative:
\begin{equation}
L_{11}L_{22}\ge\frac{(L_{12}+L_{21})^2+3(L_{12}-L_{21})^2}4
=L_{12}^2+L_{21}^2-L_{12}L_{21}.
\label{bss}
\end{equation}
Subtracting $L_{12}L_{21}$ gives
\begin{equation}
\det L\ge(L_{12}-L_{21})^2 ,
\end{equation}
four times the second-law minimum. This is the Brandner--Saito--Seifert bound. The matrix of part (b) violates it: the left side of (\ref{bss}) is 1 and the right side is $2.25+0.25-0.75=1.75$.

\section*{(d) Ceilings on the efficiencies}

\textbf{Question.} How large can $\eta_{\max}$ and $\eta^*$ be at given $x$?

\textbf{Solution.} Now $y$ lies between 0 and $x/(x-1)^2$. Both (\ref{etamax}) and (\ref{etastar}) grow as $y$ moves from 0 towards that limit, for either sign of $x$, because the factors multiplying $x$ increase with $y$ and $y$ has the sign of $x$. At the limit,
\begin{equation}
1+y=\frac{R^2}{(x-1)^2},\qquad R=\sqrt{x^2-x+1}.
\end{equation}
Put $d=|x-1|$. Since $R^2-d^2=x$, we have $(R-d)/(R+d)=x/(R+d)^2$, and
\begin{equation}
\eta_{\max}\le\eta_C\left(\frac{x}{R+|x-1|}\right)^2 .
\end{equation}
This is below $\eta_C$ for every $x\ne1$. For $x>1$, $R>1$ makes the denominator exceed $x$. For $0<x<1$ one needs $R>2x-1$, which holds because $R^2-(2x-1)^2=3x(1-x)>0$. For $x<0$ the denominator exceeds $1+|x|$. The ceiling is $0.54\,\eta_C$ at $x=2$ and tends to $\eta_C/4$ for $|x|\to\infty$. Carnot efficiency can be approached only as $x\to1$.

For the efficiency at maximum power,
\begin{equation}
\eta^*\le\eta_C\frac{x^2}{4x^2-6x+4}.
\end{equation}
The numerator of the derivative is $8x-6x^2$, so the maximum is at $x=4/3$, where the ceiling is $4\eta_C/7$. At $x=1$ it is $\eta_C/2$. Broken time reversal can thus raise $\eta^*$ above its symmetric limit, but by a restricted amount.

\section*{(e) Power near Carnot efficiency}

\textbf{Question.} The limit $x\to1$ still admits $\eta\to\eta_C$. How much power can remain there?

\textbf{Solution.} Let $G=(F,0,G_3)$ be the real force vector with the probe condition satisfied, and let $n$ select the heat component of terminal 1. Split the heat current into the parts due to the symmetric and antisymmetric parts of $K$: $J_q=n^{\mathsf T}KG=a+b$. Then $n^{\mathsf T}H(K)G=a+i\sqrt3\,b$. The Cauchy--Schwarz inequality for the semidefinite form $H(K)$ gives
\begin{equation}
a^2+3b^2\le\left(n^{\mathsf T}Kn\right)\left(G^{\mathsf T}KG\right)=K_{qq}\,\sigma .
\end{equation}
The antisymmetric part vanishes between equal real vectors, and $G^{\mathsf T}KG=F_1J+F_2J_q$ because the probe currents are zero. $K_{qq}$ is the heat--heat entry of $K_{11}$, before the probe is eliminated. Writing $a+b=1\cdot a+(1/\sqrt3)(\sqrt3\,b)$ and using Cauchy--Schwarz once more,
\begin{equation}
J_q^2\le\tfrac43(a^2+3b^2)\le\tfrac43K_{qq}\sigma .
\end{equation}
In an engine $J_q>0$. Inserting (\ref{sigma}), dividing by $J_q$ and multiplying by $\eta$ gives
\begin{equation}
P\le\frac{4K_{qq}}{3T}\,\eta\,(\eta_C-\eta).
\label{power}
\end{equation}
The power vanishes at least linearly as $\eta\to\eta_C$, for every $x$, if $K_{qq}$ is finite. It is finite for finite $N_1$: from $A_{11}\le N_1$ and $\int dE(-f')(E-\mu)^2=\pi^2k^2T^2/3$,
\begin{equation}
K_{qq}\le N_1\frac{\pi^2k^2T^3}{3h},\qquad
P\le N_1\frac{\pi^2k^2(\Delta T)^2}{9h},
\end{equation}
where the second result uses $\eta(\eta_C-\eta)\le\eta_C^2/4$. The same argument with $n$ selecting any other current shows that at $\sigma=0$ all currents vanish. A reversible current carried by the antisymmetric part, which the second law tolerates, is thus excluded here. The proof does not cover nonlinear response, interacting electrons or an unlimited number of channels.

\section*{(f) A chiral edge channel}

\textbf{Question.} An edge channel runs $1\to2\to3\to1$. Energy filters with transmissions $\tau_1(E)$ and $\tau_2(E)$ stand before terminals 1 and 2, and the probe contact is fully open. Find $L$, and evaluate it for narrow energy windows and for quantum dots.

\textbf{Solution.} An electron leaving 1 enters 2 with probability $\tau_1\tau_2$ or passes on to 3, which absorbs it. Following each path gives
\begin{equation}
\begin{aligned}
T_{21}&=\tau_1\tau_2,& T_{31}&=\tau_1(1-\tau_2),& T_{12}&=0,\\
T_{32}&=\tau_2,& T_{13}&=\tau_1,& T_{23}&=(1-\tau_1)\tau_2 .
\end{aligned}
\end{equation}
No closed loop forms, so there is no interference. With $M[g]=\int dE\,w\,g\,vv^{\mathsf T}$, equation (\ref{schur}) becomes
\begin{equation}
L=M[\tau_1]-M[\tau_1]\,M[\tau_1+\tau_2-\tau_1\tau_2]^{-1}M[\tau_1(1-\tau_2)].
\end{equation}

\emph{Narrow windows.} Measure energy from $\mu$ in units of $kT$. Let filter 1 pass energies 1 and 2 and filter 2 pass energies 2 and 3, with window widths chosen to give equal weights, set to 1. Then
\begin{equation}
L=\begin{pmatrix}2&3\\3&5\end{pmatrix}-
\begin{pmatrix}2&3\\3&5\end{pmatrix}
\begin{pmatrix}3&6\\6&14\end{pmatrix}^{-1}
\begin{pmatrix}1&1\\1&1\end{pmatrix}
=\begin{pmatrix}5/6&11/6\\3/2&7/2\end{pmatrix}.
\end{equation}
Here $x=11/9=1.22$ and $\det L=1/6$, so $y=16.5$, against a unitarity limit of 24.75. Equation (\ref{etastar}) gives $\eta^*=0.545\,\eta_C$, above one half, and $\eta_{\max}=0.75\,\eta_C$. A numerical search by differential evolution over three-terminal devices open at three energies, with variable circulations and pair transmissions, reached $\eta^*=0.565\,\eta_C$ at $x=1.30$. The ceiling itself is approached when the middle window is made much narrower than the other two. Let the energies be $e_1<e_2<e_3$ with weights $1,\epsilon,1$, and write $v(e_2)=\alpha v(e_1)+(1-\alpha)v(e_3)$ with $\alpha=(e_3-e_2)/(e_3-e_1)$. For $\epsilon\to0$ the probe follows terminal 1 at $e_1$ and terminal 2 at $e_3$, and $L/\epsilon\to pp^{\mathsf T}+qq^{\mathsf T}-qp^{\mathsf T}$ with $p=\alpha v(e_1)$ and $q=v(e_2)$. With $D=p_1q_2-p_2q_1$, this matrix has determinant $D^2$ and $L_{12}-L_{21}=\pm D$, so the bound of part (c) becomes an equality. Energies $1$, $7/4$, $5/2$ give $\alpha=1/2$, $L_{11}=3/4$, $L_{12}=3/2$, $L_{21}=9/8$, $L_{22}=39/16$ in units of $\epsilon$, hence $x=4/3$ and $\eta^*=4\eta_C/7$. The power in this limit is proportional to $\epsilon$ and vanishes with it.

\emph{Quantum dots.} Take single-level dots with symmetric barriers,
\begin{equation}
\tau_i=\left[1+\left(\frac{E-\mu-\varepsilon_i}{\Gamma/2}\right)^2\right]^{-1},
\end{equation}
with $\Gamma=0.03$ meV, $\varepsilon_1=0.05$ meV and $\varepsilon_2=0.08$ meV. Let $T=0.5$ K ($kT=0.043$ meV), $\Delta T=25$ mK and $B=10$ T, with one spin-polarized channel. In the scaled form $L_{11}=(T/h)\ell_{11}$, $L_{12}=(kT^2/h)\ell_{12}$, $L_{21}=(kT^2/h)\ell_{21}$, $L_{22}=(k^2T^3/h)\ell_{22}$, numerical integration over energy gives
\begin{equation}
\ell=\begin{pmatrix}0.0770&0.0997\\0.0946&0.1696\end{pmatrix}.
\end{equation}
The Seebeck coefficients are $-111.6$ and $-105.8\ \mu$V/K at $B$ and $-B$, so $x=1.055$. With $y=2.60$, $\sqrt{1+y}=1.896$ and
\begin{equation}
\frac{\eta_{\max}}{\eta_C}=1.055\times\frac{0.896}{2.896}=0.326,\qquad
\frac{\eta^*}{\eta_C}=\frac{1.055\times2.60}{4+5.20}=0.298 .
\end{equation}
Reversing the field lowers them to 0.293 and 0.268, the factor $1/x^2$ of part (b). The unitarity limit on $y$ is about 350, so asymmetry is not what limits this device.

At $\eta_{\max}$ the load is $\Delta\mu=-1.83\ \mu$eV. The power is 5.25 aW for a heat input of 322 aW, a ratio of 0.0163, which is $0.326\times0.05$. The ceiling (\ref{power}) at this efficiency, with $K_{qq}=0.255\,k^2T^3/h$, is 13.4 aW. The bound for any device with $N_1=1$, at any efficiency, is 197 aW. It is not shown to be reachable: with $\tau_1=1$ and a sharp step in $\tau_2$ about $kT$ above $\mu$, the maximum power is about 57 aW.

For scale, consider a GaAs electron gas. Filling one at 10 T needs a density of $2.4\times10^{11}\ \mathrm{cm^{-2}}$. The Landau gap (17 meV) and the charging energy of a disc-shaped dot of 50 nm radius (roughly 3.5 meV) far exceed $kT$, which suppresses higher Landau levels and the addition of more than one further electron to a dot. The single-level form also assumes that the other levels of each dot lie well beyond $10\,kT$ away, because the tails of a Lorentzian fall off slowly: neighbouring levels let unwanted energies through, and their amplitudes interfere with that of the chosen level. This is a strong demand. In a parabolic dot with confinement frequency $\omega_0$ and cyclotron frequency $\omega_c$, the level spacing is $\hbar\left(\sqrt{\omega_0^2+\omega_c^2/4}-\omega_c/2\right)$. For $\hbar\omega_0=3$ meV at 10 T this is about 0.5 meV, or $12\,kT$, and levels at such distances can still change $\eta_{\max}$ by 10\% or more. Solving the full Landauer equations at the same load, with the probe adjusted self-consistently, gives 0.335 of the finite-difference Carnot value 0.0476. The bare Zeeman splitting is roughly 0.25 meV; this is only about $6\,kT$. Admitting the upper spin branch as an independent channel, with dot levels shifted by that amount and the charging of the dots ignored, lowers $\eta_{\max}/\eta_C$ to 0.28. The largest correction estimated is heat lost to phonons. A rough $10^{-17}\ \mathrm{W/K^5}$ per electron, a value for a two-dimensional gas without a magnetic field that is used here only for scale, multiplied by $T_1^5-T_2^5$, gives about 200 aW for a heated contact of $1\ \mu\mathrm m^2$. Added to the heat input at the same load, it reduces $\eta/\eta_C$ from 0.33 to about 0.2. A larger contact would lose proportionally more, and at $1\ \mu\mathrm m^2$ the loss already matters more than the 5\% asymmetry.

This estimate leaves out the probe's own loss to phonons and does not apply to metallic contacts, which are the usual way to absorb an edge channel. With a typical metallic coupling of $10^9\ \mathrm{W\,m^{-3}K^{-5}}$, a contact of $1\ \mu\mathrm m^2$ and $0.1\ \mu\mathrm m$ thickness would lose about 1 pW, thousands of times the heat input found above. A metallic probe would also stay at the lattice temperature, so it would no longer satisfy the condition of drawing no heat. The efficiencies in this example therefore describe the electrons alone, with an ideal probe, and not a complete device with metal contacts at 0.5 K.

Numerical values quoted here were computed with a short program.
